# How Long Does a Surface Dimer Live, and Does It Grow?: verification in Python

```python
"""Mean lifetime of a surface dimer: tau = exp(E/(kB*T))/nu.
E: total dissociation barrier (eV), from bound state to saddle.
nu: total prefactor (1/s), summed over all exits; T: temperature (K).
tau is the mean time to FIRST dissociation. Later re-meeting of the atoms,
capture of a third atom, and quantum corrections are examined separately.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

kB = const.k / const.e
barrier = 0.50
diffusion_barrier = 0.30
bond_energy = barrier - diffusion_barrier
prefactor = 1.0e13
temperature = 200.0
flux = 0.01             # monolayers per second
island_density = 1e-3   # islands per surface site
mass = 58.69 * const.atomic_mass  # nickel atom, kg
well_length = 0.25e-9             # rough hop length, m


def lifetime(T, E=barrier):
    return np.exp(E / (kB * T)) / prefactor


kT = kB * temperature
boltzmann = np.exp(-barrier / kT)
rate = prefactor * boltzmann
tau = lifetime(temperature)

# Draw lifetimes from the geometric law for independent attempts, each with
# the thermal success probability. This tests the sampling, not the rate law.
rng = np.random.default_rng(12345)
sample_times = rng.geometric(boltzmann, size=400000) / prefactor
assert abs(sample_times.mean() / tau - 1) < 0.01
assert abs(np.median(sample_times) / (tau * np.log(2)) - 1) < 0.01
survival_one_second = np.exp(-rate)
assert abs(np.mean(sample_times > 1.0) - survival_one_second) < 0.003
assert abs(tau - 0.40) < 0.005

# Classical thermal flux over one saddle of a cosine well.
well_frequency = np.sqrt(barrier * const.e / (2 * mass)) / well_length
well_integral = quad(
    lambda x: np.exp(-barrier * (1 - np.cos(2*np.pi*x)) / (2*kT)),
    -0.5, 0.5, points=[0.0], epsabs=1e-12)[0] * well_length
flux_rate = (np.sqrt(kT * const.e / (2*np.pi*mass)) * boltzmann
             / well_integral)
anharmonic_ratio = flux_rate / (well_frequency * boltzmann)
# The harmonic law has a correction of about kT/(4*barrier), here about 0.009.
assert abs(anharmonic_ratio - 1) < 0.03

# Sensitivity to temperature, tested by a finite difference.
log_slope = -barrier / (kB * temperature**2)
step = 0.01
numeric_slope = (np.log(lifetime(temperature + step))
                 - np.log(lifetime(temperature - step))) / (2*step)
assert abs(numeric_slope / log_slope - 1) < 1e-6
barrier_error = 0.05
barrier_factor = lifetime(temperature, barrier + barrier_error) / tau

# Relative position of two atoms on a triangular mesh.
directions = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
exits = 6  # three relative directions, either atom may move
move_prefactor = prefactor / exits
free_hop = 2 * move_prefactor * np.exp(-diffusion_barrier / kT)
bound_hop = 2 * move_prefactor * boltzmann


def distance_squared(site):
    x, y = site
    return x*x + x*y + y*y


def make_sites(radius):
    span = int(2 * radius) + 2
    return [(x, y) for x in range(-span, span + 1)
            for y in range(-span, span + 1)
            if 1 <= distance_squared((x, y)) <= radius**2]


def make_generator(sites, closed=False, capture=0.0):
    index = {site: n for n, site in enumerate(sites)}
    matrix = np.zeros((len(sites), len(sites)))
    for site, n in index.items():
        bound = distance_squared(site) == 1
        hop = bound_hop if bound else free_hop
        for dx, dy in directions:
            target = (site[0] + dx, site[1] + dy)
            d2 = distance_squared(target)
            if d2 == 0 or (bound and d2 == 1):
                continue  # overlap is forbidden; rotation is not dissociation
            if target in index:
                matrix[n, index[target]] += hop
                matrix[n, n] -= hop
            elif not closed:
                matrix[n, n] -= hop
        if bound:
            matrix[n, n] -= capture
    return matrix


# Equilibrium of a closed mesh tests detailed balance. The occupation ratio
# depends only on the bond energy, not on the height of the saddle.
small_sites = make_sites(5.0)
balance = make_generator(small_sites, closed=True).T / free_hop
balance[-1, :] = 1.0
right_side = np.zeros(len(small_sites))
right_side[-1] = 1.0
occupation = np.linalg.solve(balance, right_side)
small_bound = np.array([distance_squared(s) == 1 for s in small_sites])
occupation_ratio = occupation[small_bound].mean() / occupation[~small_bound].mean()
assert abs(occupation_ratio / np.exp(bond_energy / kT) - 1) < 1e-6

# Chance that a newly separated pair leaves the catchment without meeting.
catchment_radius = np.sqrt(np.sqrt(3) / (2*np.pi*island_density))
sites = make_sites(catchment_radius)
free_sites = [s for s in sites if distance_squared(s) > 1]
free_index = {s: n for n, s in enumerate(free_sites)}
walk = np.eye(len(free_sites))
meeting = np.zeros(len(free_sites))
for site, n in free_index.items():
    for dx, dy in directions:
        target = (site[0] + dx, site[1] + dy)
        if target in free_index:
            walk[n, free_index[target]] -= 1/6
        elif distance_squared(target) == 1:
            meeting[n] += 1/6
return_chance = np.linalg.solve(walk, meeting)
first_sites = [(2, 0), (1, 1), (2, -1)]
escape_chance = 1 - np.mean([return_chance[free_index[s]] for s in first_sites])
final_time = tau / escape_chance

# Full hopping model, including time spent apart.
start = sites.index((1, 0))
full_generator = make_generator(sites)
full_time = np.linalg.solve(-full_generator, np.ones(len(sites)))[start]
assert abs(full_time / final_time - 1) < 0.01
time_apart = full_time - final_time
assert time_apart > 0

# Competition between dissociation and capture of a third atom.
capture_rate = flux / island_density
growth_first = capture_rate / (capture_rate + rate)
capture_times = rng.exponential(1/capture_rate, size=len(sample_times))
assert abs(np.mean(capture_times < sample_times) - growth_first) < 0.005
growth_returns = capture_rate / (capture_rate + rate*escape_chance)
bound_source = np.array([capture_rate if distance_squared(s) == 1 else 0.0
                         for s in sites])
growth_full = np.linalg.solve(
    -make_generator(sites, capture=capture_rate), bound_source)[start]
assert abs(growth_full - growth_returns) < 1e-6
crossover = barrier / (kB * np.log(prefactor / capture_rate))
crossover_root = brentq(lambda T: np.log(lifetime(T)*capture_rate), 100, 400)
assert abs(crossover - crossover_root) < 1e-6


# Quantum enhancement of the rate: discrete well levels and tunnelling.
def quantum_factor(frequency):
    u = const.h * frequency / (const.k * temperature)
    return np.sinh(u/2) / np.sin(u/2)


u_well = const.h * well_frequency / (const.k * temperature)
levels = np.arange(2000)
well_factor = (1/u_well) / np.exp(-(levels + 0.5)*u_well).sum()
barrier_factor_quantum = quad(
    lambda x: np.exp(-x) * expit(2*np.pi*x/u_well),
    -barrier/kT, 40, points=[0.0], limit=300)[0]
quantum_rate_factor = quantum_factor(well_frequency)
assert abs(well_factor*barrier_factor_quantum/quantum_rate_factor - 1) < 1e-5


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Total barrier E", barrier, "eV")
show("Diffusion barrier E_d", diffusion_barrier, "eV")
show("Bond energy E_b", bond_energy, "eV")
show("Total prefactor nu", prefactor, "1/s")
show("Temperature T", temperature, "K")
show("Boltzmann constant", kB, "eV/K", ".7g")
show("Thermal energy kB T", kT, "eV", ".6g")
show("E/(kB T)", barrier/kT, "", ".5g")
show("Boltzmann factor", boltzmann)
show("Dissociation rate k", rate, "1/s")
show("Mean lifetime tau", tau, "s")
show("Simulated mean lifetime", sample_times.mean(), "s")
show("Median lifetime", tau*np.log(2), "s")
show("Fraction surviving 1 s", survival_one_second)
show("Wrong lifetime from bond energy alone", lifetime(temperature, bond_energy), "s")
show("Bound/free occupation ratio per site", occupation_ratio)
show("Lifetime at 180 K", lifetime(180), "s")
show("Lifetime at 220 K", lifetime(220), "s")
show("d ln(tau)/dT", log_slope, "1/K")
show("Barrier error considered", barrier_error, "eV")
show("Lifetime factor for that barrier error", barrier_factor)
show("Deposition flux F", flux, "monolayer/s")
show("Island density N", island_density, "per site")
show("Capture rate G", capture_rate, "1/s")
show("Mean capture time", 1/capture_rate, "s")
show("Growth chance before first dissociation", growth_first)
show("Temperature where G = k", crossover, "K")
show("Catchment radius", catchment_radius, "site spacings")
show("Escape chance p after a dissociation", escape_chance)
show("Mean number of dissociations without capture", 1/escape_chance)
show("Final separation time tau/p without capture", final_time, "s")
show("Final separation time without capture, full model", full_time, "s")
show("Mean total time apart without capture", 1000*time_apart, "ms")
show("Growth chance including returns", growth_returns)
show("Nickel mass used", mass/const.atomic_mass, "u")
show("Rough well length", well_length*1e9, "nm")
show("Cosine-well frequency f", well_frequency, "1/s")
show("Number of exits", exits, "", "d")
show("Exits times f", exits*well_frequency, "1/s")
show("Flux rate / harmonic rate", anharmonic_ratio, "", ".5g")
show("Quantum rate factor at f", quantum_rate_factor, "", ".5g")
show("Quantum rate factor if f were nu", quantum_factor(prefactor))
print("all good")
```

It prints:

```
Total barrier E: 0.5 eV
Diffusion barrier E_d: 0.3 eV
Bond energy E_b: 0.2 eV
Total prefactor nu: 1e+13 1/s
Temperature T: 200 K
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kB T: 0.0172347 eV
E/(kB T): 29.011
Boltzmann factor: 2.515e-13
Dissociation rate k: 2.515 1/s
Mean lifetime tau: 0.3976 s
Simulated mean lifetime: 0.3972 s
Median lifetime: 0.2756 s
Fraction surviving 1 s: 0.08086
Wrong lifetime from bond energy alone: 1.096e-08 s
Bound/free occupation ratio per site: 1.096e+05
Lifetime at 180 K: 9.986 s
Lifetime at 220 K: 0.02845 s
d ln(tau)/dT: -0.1451 1/K
Barrier error considered: 0.05 eV
Lifetime factor for that barrier error: 18.19
Deposition flux F: 0.01 monolayer/s
Island density N: 0.001 per site
Capture rate G: 10 1/s
Mean capture time: 0.1 s
Growth chance before first dissociation: 0.799
Temperature where G = k: 210 K
Catchment radius: 16.6 site spacings
Escape chance p after a dissociation: 0.2131
Mean number of dissociations without capture: 4.692
Final separation time tau/p without capture: 1.866 s
Final separation time without capture, full model: 1.866 s
Mean total time apart without capture: 0.5007 ms
Growth chance including returns: 0.9491
Nickel mass used: 58.69 u
Rough well length: 0.25 nm
Cosine-well frequency f: 2.564e+12 1/s
Number of exits: 6
Exits times f: 1.539e+13 1/s
Flux rate / harmonic rate: 0.9911
Quantum rate factor at f: 1.0321
Quantum rate factor if f were nu: 1.619
all good
```
